# Legendre-expanded exchange ensembles: penalized fit, calibration and error bars: a numerical check

```python
# BEEF-type ensemble for GGA exchange.
# F_x(s) = sum_m a_m P_m(t), t = (s^2-q)/(s^2+q), q = 4, m = 0..M-1.
# Cost C(a) = |X a - y|^2 + w^2 |G (a - ap)|^2, G^T G = int P_n'' P_m'' dt plus unit entries on a0, a1.
# Under test: SVD minimizer, Meff = sum sv^2/(sv^2+w^2), leave-one-out residual r/(1-h),
# covariance Omega = tau H^-1, H = 2(X^T X + w^2 G^T G), sum_i sigma_i^2 = tau Meff/2, sigma^2 = x Omega x.
# Truncation: |x da|^2 <= dv dC with v = 2 x H^-1 x; harmless if eta = |tail columns of X G^-1|_2 / w << 1.
# Data y (eV): Hartree-Fock exchange part of ionization energies (IE), cc-pVDZ; Mg is held out.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import solve_triangular
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
M, MX, Q = 30, 40, 4.0
CX, KF = -0.75*(3/np.pi)**(1/3), (3*np.pi**2)**(1/3)
fmt = lambda v, p=4: ' '.join(f'{u:.{p}f}' for u in v)

def make_grid(mol, ag):
    g = dft.gen_grid.Grids(mol); g.atom_grid = ag; g.prune = None; g.build(); return g
def spin_rho(mol, dms, g):
    ao = dft.numint.eval_ao(mol, g.coords, deriv=1)
    return [dft.numint.eval_rho(mol, ao, d, xctype='GGA') for d in dms]
def basis_energies(rhos, g, q=Q):      # hartree, orders 0..MX-1
    E = np.zeros(MX)
    for r in rhos:
        ok = r[0] > 1e-12
        n = 2*r[0][ok]; s2 = 4*(r[1:4][:, ok]**2).sum(0)/(4*KF**2*n**(8/3))
        E += 0.5*(g.weights[ok]*CX*n**(4/3)) @ leg.legvander((s2-q)/(s2+q), MX-1)
    return E
def libxc_energy(name, rhos, g):
    e = dft.libxc.eval_xc(name, (rhos[0], rhos[1]), spin=1, deriv=0)[0]
    return np.sum(g.weights*e*(rhos[0][0]+rhos[1][0]))

# ---- Hartree-Fock atoms and ions
SPIN = {2:0,3:1,4:0,5:1,6:2,7:3,8:2,9:1,10:0,11:1,12:0,13:1,14:2,15:3,16:2,17:1}
SPHERICAL = (2, 3, 4, 7, 10, 11, 12, 15)
ELEM = ['Li','Be','B','C','N','O','F','Na','Mg','Al','Si','P','S','Cl']
sysd = {}
for el in ELEM:
    for ch in range(2 if el in ('Li', 'Na') else 3):
        ne = gto.charge(el)-ch; sp = SPIN[ne]
        mol = gto.M(atom=f'{el} 0 0 0', basis='cc-pvdz', charge=ch, spin=sp, verbose=0)
        mf = (scf.UHF if sp else scf.RHF)(mol); mf.conv_tol = 1e-10; mf.max_cycle = 100; mf.kernel()
        if not mf.converged:
            mf = mf.newton(); mf.kernel()
        assert mf.converged
        d = np.asarray(mf.make_rdm1()); dms = d if sp else np.array([d/2, d/2])
        if sp: assert abs(mf.spin_square()[0]-sp/2*(sp/2+1)) < 0.05
        vj, vk = mf.get_jk(mol, dms); D = dms[0]+dms[1]
        ex = -0.5*np.einsum('sij,sji->', dms, vk)
        assert abs(np.sum(D*mf.get_hcore())+0.5*np.sum(D*(vj[0]+vj[1]))+ex-mf.e_tot) < 1e-7
        g = make_grid(mol, (110, 50 if ne in SPHERICAL else 194))
        sysd[el, ch] = dict(mol=mol, dms=dms, g=g, ex=ex, E=basis_energies(spin_rho(mol, dms, g), g))
row = lambda el, k: ((sysd[el, k]['E']-sysd[el, k-1]['E'])*EV, (sysd[el, k]['ex']-sysd[el, k-1]['ex'])*EV)
keys = [(el, k) for el in ELEM if el != 'Mg' for k in (1, 2) if (el, k) in sysd]
XF = np.array([row(*k)[0] for k in keys]); y = np.array([row(*k)[1] for k in keys]); N = len(y)
(x1f, y1), (x2f, y2) = row('Mg', 1), row('Mg', 2)
X, x1, x2 = XF[:, :M], x1f[:M], x2f[:M]

# ---- basis energies against libxc (spin-polarized O atom)
o = sysd['O', 0]; ro = spin_rho(o['mol'], o['dms'], o['g'])
kap, mu_pbe = 0.804, 0.06672455060314922*np.pi**2/3
Eq = basis_energies(ro, o['g'], kap/mu_pbe)
e_pbe_leg, e_pbe_lib = (1+kap/2)*Eq[0]+kap/2*Eq[1], libxc_energy('GGA_X_PBE', ro, o['g'])
assert abs(e_pbe_leg-e_pbe_lib) < 2e-6
tn, wn = leg.leggauss(60)
r1 = np.zeros((4, 60)); r1[0] = 1; r1[3] = 2*KF*np.sqrt(Q*(1+tn)/(1-tn))
Fb = dft.libxc.eval_xc('GGA_X_BEEFVDW', r1, spin=0, deriv=0)[0]/CX
proj = (np.arange(40)+0.5)*((wn*Fb) @ leg.legvander(tn, 39)); a_beef = proj[:M]
assert np.abs(proj[M:]).max() < 1e-6
e_b_leg, e_b_lib = o['E'][:M] @ a_beef, libxc_energy('GGA_X_BEEFVDW', ro, o['g'])
assert abs(e_b_leg-e_b_lib) < 2e-6

# ---- self-consistent versus frozen-density response to a0 -> a0 + lam (P_0 is LDA exchange)
mg = sysd['Mg', 0]; es = {}; dm0 = mg['dms'].sum(0)
for lam in (0.0, 0.02, 0.04):
    ks = dft.RKS(mg['mol']); ks.grids = mg['g']; ks.conv_tol = 1e-10
    ks.xc = 'GGA_X_BEEFVDW'+(f'+{lam:.2f}*LDA_X' if lam else '')
    es[lam] = ks.kernel(dm0=dm0); assert ks.converged
    if lam == 0: dm0 = np.asarray(ks.make_rdm1())
E0 = basis_energies(spin_rho(mg['mol'], [dm0/2, dm0/2], mg['g']), mg['g'])[0]
rem = [es[l]-es[0.0]-l*E0 for l in (0.02, 0.04)]
assert rem[0] < 0 and abs(rem[1]/rem[0]-4) < 0.4 and abs(rem[0]) < 0.02*abs(0.02*E0)

# ---- smoothness matrix: closed form against quadrature
def make_G(m):
    G = np.zeros((m, m)); G[0, 0] = G[1, 1] = 1.0
    for n in range(2, m):
        for k in range(n-2, -1, -2): G[k+2, n] = np.sqrt(k+0.5)*(n*(n+1)-k*(k+1))
    return G
G = make_G(M); apf = np.zeros(MX); apf[:2] = 1+kap/2, kap/2; ap = apf[:M]
D2 = np.array([leg.legval(tn, leg.legder(np.eye(M)[n], 2)) for n in range(M)])
Gq = (D2*wn) @ D2.T; Gq[0, 0] += 1; Gq[1, 1] += 1
dg = np.sqrt(np.diag(Gq)); assert np.abs((G.T @ G-Gq)/np.outer(dg, dg)).max() < 1e-10

# ---- fit
def fitter(X, y):
    m = X.shape[1]; Gm = make_G(m); Gi = solve_triangular(Gm, np.eye(m)); p = apf[:m]
    U, sv, Vt = np.linalg.svd(X @ Gi); r = len(sv); U = U[:, :r]; c = U.T @ (y-X @ p)
    pad = np.r_[sv, np.zeros(m-r)]
    def at(w):
        f = sv**2/(sv**2+w*w); a = p+Gi @ (Vt[:r].T @ (sv/(sv**2+w*w)*c)); res = y-X @ a
        loo = res/(1-(U**2) @ f)
        return dict(w=w, a=a, res=res, loo=loo, Meff=f.sum(), C0=res @ res, CL=loo @ loo, sv=pad,
                    C=res @ res+w*w*np.sum((Gm @ (a-p))**2),
                    B=Gi @ Vt.T/np.sqrt(pad**2+w*w))     # B B^T = 2 H^-1
    return at
WS = np.logspace(-4, 3, 71)
def best(X, y):
    at = fitter(X, y); scan = [at(w) for w in WS]
    return min(scan, key=lambda s: s['CL']), scan
sig = lambda x, ft, tau: np.sqrt(tau/2)*np.linalg.norm(x @ ft['B'])
def direct(X, y, w):
    return np.linalg.lstsq(np.vstack([X, w*G]), np.r_[y, w*G @ ap], rcond=None)[0]
ft, scan = best(X, y); w, a, Meff = ft['w'], ft['a'], ft['Meff']
assert WS[0] < w < WS[-1]
assert np.abs(direct(X, y, w)-a).max() < 1e-6
assert np.all(np.diff([s['C0'] for s in scan]) > -1e-9)
pen = np.array([np.sum((G @ (s['a']-ap))**2) for s in scan]); assert np.all(np.diff(pen) < 1e-9*pen[:-1])
assert np.abs(direct(X, y, 1e7)-ap).max() < 1e-6
tr = sum(X[i] @ (direct(X, y+np.eye(N)[i], w)-a) for i in range(N)); assert abs(tr-Meff) < 1e-5
loo_ref = np.array([y[i]-X[i] @ direct(np.delete(X, i, 0), np.delete(y, i), w) for i in range(N)])
assert np.abs(loo_ref-ft['loo']).max() < 1e-5
tt = lambda s: (s*s-Q)/(s*s+Q)
mm = np.arange(M); mu_vec = (2/Q)*(-1.0)**(mm+1)*mm*(mm+1)/2
mu_fd = (leg.legval(tt(1e-3), a)-leg.legval(-1.0, a))/1e-6
assert abs(mu_fd-mu_vec @ a) < 1e-4*(1+abs(mu_fd))

# ---- ensemble
tau, tau0, tauB = 2*ft['CL']/Meff, 2*ft['C0']/Meff, 2*ft['C0']/(N-Meff)
K = 40000; A = a+np.sqrt(tau/2)*np.random.default_rng(1).standard_normal((K, M)) @ ft['B'].T
cost = lambda A: ((A @ X.T-y)**2).sum(-1)+w*w*(((A-ap) @ G.T)**2).sum(-1)
rise = cost(A).mean()-cost(a); assert abs(rise/(M*tau/2)-1) < 0.01
sumvar = (A @ X.T).var(0).sum(); assert abs(sumvar/ft['CL']-1) < 0.03
R = np.linalg.qr(np.vstack([X, w*G]), mode='r'); xt = mg['E'][:M]*EV
for x in (x1, x2, x1+x2, xt):
    s_qr = np.sqrt(tau/2)*np.linalg.norm(solve_triangular(R, x, trans='T'))
    assert abs(s_qr/sig(x, ft, tau)-1) < 1e-6 and abs((A @ x).std()/s_qr-1) < 0.02
s1, s2, s12 = sig(x1, ft, tau), sig(x2, ft, tau), sig(x1+x2, ft, tau)
corr = tau/2*(x1 @ ft['B']) @ (x2 @ ft['B'])/(s1*s2)
assert abs(corr-np.corrcoef(A @ x1, A @ x2)[0, 1]) < 0.02
soft = np.sum((x1 @ ft['B'])[ft['sv'] < w]**2)/np.sum((x1 @ ft['B'])**2)
# fourfold duplicated data with w^2 scaled by four
f4 = fitter(np.tile(X, (4, 1)), np.tile(y, 4))(2*w)
r_ens = sig(x1, f4, 2*f4['C0']/f4['Meff'])/sig(x1, ft, tau0)
r_bay = sig(x1, f4, 2*f4['C0']/(4*N-f4['Meff']))/sig(x1, ft, tauB)
assert abs(r_ens-1) < 1e-6 and abs(r_bay**2-(N-Meff)/(4*N-Meff)) < 1e-6

# ---- truncation: separate refits at each M
fits = {m: fitter(XF[:, :m], y) for m in (20, 30, 40)}
def predict(m, om):
    f = fits[m](om); v = np.sum((x1f[:m] @ f['B'])**2)
    return dict(p=x1f[:m] @ f['a'], v=v, C=f['C'], s=np.sqrt(f['CL']/f['Meff']*v), Meff=f['Meff'])
tail = {}
for lo, hi in ((20, 30), (30, 40)):
    Z = np.vstack([XF[:, :hi], x1f[:hi]]) @ solve_triangular(make_G(hi), np.eye(hi))
    tail[lo] = np.linalg.norm(Z[:, lo:], 2); n_small = 0
    for om in WS:
        pl, ph = predict(lo, om), predict(hi, om)
        dv, dC = ph['v']-pl['v'], pl['C']-ph['C']
        assert dv > -1e-9*ph['v'] and dC > -1e-9*ph['C']
        assert (pl['p']-ph['p'])**2 <= max(dv*dC, 0)*(1+1e-6)+1e-10
        if tail[lo]/om < 0.05:
            n_small += 1
            assert abs(pl['p']-ph['p']) < 0.1*ph['s'] and abs(pl['s']/ph['s']-1) < 0.1
    assert n_small >= 10
pm = {m: predict(m, w) for m in fits}
bound = {lo: np.sqrt(max((pm[lo+10]['v']-pm[lo]['v'])*(pm[lo]['C']-pm[lo+10]['C']), 0)) for lo in tail}

# ---- grid sensitivity
fine = []
for ch in (0, 1):
    u = sysd['O', ch]; g = make_grid(u['mol'], (170, 434)); fine.append(basis_energies(spin_rho(u['mol'], u['dms'], g), g))
dgrid = ((fine[1]-fine[0])*EV-row('O', 1)[0])[:M] @ a; assert abs(dgrid) < 0.01
# ---- nested leave-one-out: w and tau rebuilt without datum i
z = []
for i in range(N):
    fi, _ = best(np.delete(X, i, 0), np.delete(y, i))
    z.append((y[i]-X[i] @ fi['a'])/sig(X[i], fi, 2*fi['CL']/fi['Meff']))
z = np.array(z)

rms = lambda v: np.sqrt(np.mean(v**2))
print(f'N = {N}, M = {M}, q = {Q}, prior a0 a1 = {ap[0]:.3f} {ap[1]:.3f}, members K = {K}, 1 Ha = {EV:.4f} eV')
print(f'O atom PBE Ex Legendre / libxc (Ha): {e_pbe_leg:.6f} {e_pbe_lib:.6f}; q_PBE = {kap/mu_pbe:.4f}')
print(f'O atom BEEF-vdW Ex Legendre / libxc (Ha): {e_b_leg:.6f} {e_b_lib:.6f}')
print(f'BEEF-vdW projected a0..a3: {fmt(a_beef[:4])}; max|a_m|, m>=30: {np.abs(proj[M:]).max():.1e}')
print(f'Mg SCF: E_0 = {E0:.5f} Ha; lam=0.02 linear term {0.02*E0:.5f} Ha')
print(f'Mg SCF remainder lam=0.02, 0.04 (Ha): {rem[0]:.3e} {rem[1]:.3e}; ratio {rem[1]/rem[0]:.3f}')
print(f'Gamma^2 entries 22 33 24 44: {Gq[2,2]:.1f} {Gq[3,3]:.1f} {Gq[2,4]:.1f} {Gq[4,4]:.1f}; 29,29: {Gq[29,29]:.3e}')
print('singular values (eV): '+' '.join(f'{u:.3g}' for u in ft['sv'][:10]))
for s in scan[::10]:
    print(f"scan w = {s['w']:.0e} eV: Meff {s['Meff']:.2f}, rms fit {rms(s['res']):.4f} eV, rms LOO {rms(s['loo']):.4f} eV")
print(f'chosen w = {w:.4g} eV, Meff = {Meff:.4f} (refit trace {tr:.4f})')
print(f"C0 = {ft['C0']:.4f} eV^2, C_LOO = {ft['CL']:.4f} eV^2; rms {rms(ft['res']):.4f}, {rms(ft['loo']):.4f} eV")
print(f'rms error prior {rms(y-X@ap):.4f} eV, BEEF-vdW exchange {rms(y-X@a_beef):.4f} eV')
print(f'tau (LOO) {tau:.4f}, tau0 (C0) {tau0:.4f}, tauB (posterior) {tauB:.4f} eV^2')
print(f'fitted a0..a7: {fmt(a[:8])}')
for s in (0.0, 0.5, 1.0, 2.0, 3.0, np.inf):
    v = leg.legvander(np.array([tt(s) if np.isfinite(s) else 1.0]), M-1)[0]
    print(f'F_x(s={s}) = {v@a:.4f} +- {sig(v, ft, tau):.4f} (prior {v@ap:.4f})')
print(f'mu = {mu_vec@a:.4f} +- {sig(mu_vec, ft, tau):.4f} (prior {mu_vec@ap:.4f})')
print('training: HF, fit, sigma, LOO residual (eV)')
for el in ELEM:
    line = [f"IE{k} {y[i]:.3f} {X[i]@a:.3f} {sig(X[i], ft, tau):.3f} {ft['loo'][i]:+.3f}"
            for i, (e, k) in enumerate(keys) if e == el]
    if line: print(f'{el}: '+' | '.join(line))
print(f'sampled cost rise {rise:.4f} vs M tau/2 {M*tau/2:.4f} eV^2; sampled sum sigma^2 {sumvar:.4f} eV^2')
print(f'Mg IE1 row x0..x5 (eV): {fmt(x1[:6])}')
print(f'Mg IE1: HF {y1:.4f}, fit {x1@a:.4f} +- {s1:.4f} eV ({s1/EV:.5f} Ha), sampled {(A@x1).std():.4f}, z {(y1-x1@a)/s1:+.2f}')
print(f'Mg IE2: HF {y2:.4f}, fit {x2@a:.4f} +- {s2:.4f} eV ({s2/EV:.5f} Ha), z {(y2-x2@a)/s2:+.2f}')
print(f'correlation {corr:.4f}; IE1+IE2 sigma {s12:.4f} eV, if independent {np.hypot(s1, s2):.4f} eV')
print(f"Mg total Ex: HF {mg['ex']*EV:.2f}, fit {xt@a:.2f} +- {sig(xt, ft, tau):.2f} eV")
print(f'Mg IE1 sigma with tau0 {sig(x1, ft, tau0):.4f}, tauB {sig(x1, ft, tauB):.4f} eV; variance share sv<w {soft:.3f}')
print(f'4x duplicated data, sigma ratio: ensemble {r_ens:.4f}, posterior {r_bay:.4f}')
print('Mg IE1 at chosen w (eV): '+'; '.join(f"M={m} {p['p']:.4f} +- {p['s']:.4f} (Meff {p['Meff']:.2f})" for m, p in pm.items()))
for lo in tail:
    print(f"M {lo}->{lo+10}: |T| {tail[lo]:.4f} eV, eta {tail[lo]/w:.3f}, shift {pm[lo+10]['p']-pm[lo]['p']:+.4f} eV, "
          f"bound {bound[lo]:.4f} eV, eta<0.05 for w > {tail[lo]/0.05:.3g} eV")
print(f'finer-grid shift of O IE1 {dgrid:+.5f} eV')
print(f'nested LOO: rms z {rms(z):.3f}, median|z| {np.median(abs(z)):.3f}, max|z| {abs(z).max():.2f}, |z|<1: {np.sum(abs(z)<1)}/{N}, |z|<2: {np.sum(abs(z)<2)}/{N}')
print('tests ok')
```

It prints:

```
N = 24, M = 30, q = 4.0, prior a0 a1 = 1.402 0.402, members K = 40000, 1 Ha = 27.2114 eV
O atom PBE Ex Legendre / libxc (Ha): -8.174115 -8.174115; q_PBE = 3.6626
O atom BEEF-vdW Ex Legendre / libxc (Ha): -8.481674 -8.481674
BEEF-vdW projected a0..a3: 1.5165 0.4414 -0.0918 -0.0235; max|a_m|, m>=30: 7.9e-12
Mg SCF: E_0 = -14.58864 Ha; lam=0.02 linear term -0.29177 Ha
Mg SCF remainder lam=0.02, 0.04 (Ha): -6.629e-05 -2.636e-04; ratio 3.976
Gamma^2 entries 22 33 24 44: 18.0 150.0 60.0 690.0; 29,29: 5.494e+07
singular values (eV): 58.2 3.36 0.776 0.325 0.117 0.0811 0.0554 0.0395 0.0243 0.0202
scan w = 1e-04 eV: Meff 20.08, rms fit 0.0079 eV, rms LOO 0.0967 eV
scan w = 1e-03 eV: Meff 16.75, rms fit 0.0119 eV, rms LOO 0.0635 eV
scan w = 1e-02 eV: Meff 11.26, rms fit 0.0246 eV, rms LOO 0.0574 eV
scan w = 1e-01 eV: Meff 5.37, rms fit 0.0627 eV, rms LOO 0.0901 eV
scan w = 1e+00 eV: Meff 2.42, rms fit 0.1203 eV, rms LOO 0.1399 eV
scan w = 1e+01 eV: Meff 1.08, rms fit 0.1934 eV, rms LOO 0.2050 eV
scan w = 1e+02 eV: Meff 0.25, rms fit 0.2039 eV, rms LOO 0.2064 eV
scan w = 1e+03 eV: Meff 0.00, rms fit 0.2045 eV, rms LOO 0.2045 eV
chosen w = 0.01585 eV, Meff = 10.0178 (refit trace 10.0178)
C0 = 0.0170 eV^2, C_LOO = 0.0733 eV^2; rms 0.0266, 0.0553 eV
rms error prior 0.2045 eV, BEEF-vdW exchange 0.3597 eV
tau (LOO) 0.0146, tau0 (C0) 0.0034, tauB (posterior) 0.0024 eV^2
fitted a0..a7: 1.5456 0.6497 0.0721 -0.1160 -0.0138 0.0434 -0.0095 0.0180
F_x(s=0.0) = 1.0219 +- 0.0417 (prior 1.0000)
F_x(s=0.5) = 1.0701 +- 0.0259 (prior 1.0473)
F_x(s=1.0) = 1.0820 +- 0.0494 (prior 1.1608)
F_x(s=2.0) = 1.4973 +- 0.1018 (prior 1.4020)
F_x(s=3.0) = 1.8434 +- 0.2855 (prior 1.5566)
F_x(s=inf) = 2.1734 +- 1.5416 (prior 1.8040)
mu = 0.1543 +- 0.6524 (prior 0.2010)
training: HF, fit, sigma, LOO residual (eV)
Li: IE1 3.554 3.557 0.040 -0.005
Be: IE1 4.539 4.535 0.058 +0.006 | IE2 6.143 6.150 0.049 -0.010
B: IE1 7.788 7.758 0.048 +0.045 | IE2 7.219 7.236 0.056 -0.030
C: IE1 9.324 9.325 0.043 -0.001 | IE2 11.957 11.933 0.062 +0.051
N: IE1 11.184 11.151 0.054 +0.053 | IE2 13.701 13.698 0.048 +0.005
O: IE1 8.897 8.957 0.061 -0.122 | IE2 15.605 15.673 0.065 -0.158
F: IE1 11.031 11.037 0.069 -0.017 | IE2 12.422 12.416 0.075 +0.028
Na: IE1 3.294 3.294 0.052 +0.000
Al: IE1 5.535 5.500 0.044 +0.047 | IE2 5.649 5.623 0.074 +0.107
Si: IE1 6.564 6.558 0.032 +0.007 | IE2 8.135 8.160 0.050 -0.038
P: IE1 7.823 7.806 0.054 +0.029 | IE2 9.137 9.155 0.041 -0.023
S: IE1 6.834 6.807 0.057 +0.049 | IE2 10.350 10.326 0.057 +0.042
Cl: IE1 7.999 7.961 0.047 +0.054 | IE2 9.031 9.036 0.064 -0.012
sampled cost rise 0.2190 vs M tau/2 0.2196 eV^2; sampled sum sigma^2 0.0732 eV^2
Mg IE1 row x0..x5 (eV): 3.6470 -2.7191 0.3517 1.0718 -0.4201 -0.3688
Mg IE1: HF 3.7828, fit 3.7999 +- 0.0828 eV (0.00304 Ha), sampled 0.0821, z -0.21
Mg IE2: HF 5.0858, fit 5.0731 +- 0.0580 eV (0.00213 Ha), z +0.22
correlation 0.5801; IE1+IE2 sigma 0.1257 eV, if independent 0.1011 eV
Mg total Ex: HF -435.20, fit -433.86 +- 4.97 eV
Mg IE1 sigma with tau0 0.0399, tauB 0.0338 eV; variance share sv<w 0.318
4x duplicated data, sigma ratio: ensemble 1.0000, posterior 0.4033
Mg IE1 at chosen w (eV): M=20 3.7901 +- 0.0863 (Meff 9.07); M=30 3.7999 +- 0.0828 (Meff 10.02); M=40 3.8088 +- 0.0907 (Meff 10.58)
M 20->30: |T| 0.0552 eV, eta 3.482, shift +0.0098 eV, bound 0.0624 eV, eta<0.05 for w > 1.1 eV
M 30->40: |T| 0.0218 eV, eta 1.375, shift +0.0089 eV, bound 0.0218 eV, eta<0.05 for w > 0.436 eV
finer-grid shift of O IE1 +0.00261 eV
nested LOO: rms z 0.831, median|z| 0.503, max|z| 2.30, |z|<1: 21/24, |z|<2: 22/24
tests ok
```
